# Open-circuit Lorenz ratio of a channel opening at the chemical potential: verification in Python

```python
# Result under test: for a channel that transmits fully above an energy E0 and
# not at all below it, with chemical potential mu = E0, the open-circuit
# electronic Lorenz ratio K/(G T) is (kB/e)^2 [pi^2/3 - 4 ln(2)^2], which is
# 1 - 12 ln(2)^2/pi^2 of the Sommerfeld value (pi^2/3)(kB/e)^2.
# K: heat conductance at zero current; G: electrical conductance;
# x = (E - mu)/(kB T); M_n = integral of x^n * transmission * (-df/dx).
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import expit

kB, e, h, hbar = const.k, const.e, const.h, const.hbar
ln2, pi = np.log(2.0), np.pi
meV = 1e-3 * e


def integrate(func, edges):
    return sum(quad(func, a, b, epsabs=1e-20, epsrel=1e-10, limit=300)[0]
               for a, b in zip(edges[:-1], edges[1:]))


def thermal_weight(x):
    return 0.25 / np.cosh(0.5 * x) ** 2


def moments(transmission, edges):
    return [integrate(lambda x: x**n * transmission(x) * thermal_weight(x),
                      edges) for n in range(3)]


def relative_lorenz(m):
    return (m[2] / m[0] - (m[1] / m[0]) ** 2) / (pi**2 / 3)


def open_channel(x):
    return 1.0


# Moments of the sharp step by quadrature against their closed forms
step = moments(open_channel, [0, 10, 60])
assert np.allclose(step, [0.5, ln2, pi**2 / 6], rtol=1e-8)
ratio_formula = 1 - 12 * ln2**2 / pi**2


# Full two-reservoir currents, energies in kB T, step at zero energy.
# d = (T_hot - T_cold)/T, m = (mu_hot - mu_cold)/(kB T)
def reservoir_current(d, m, power):
    def integrand(y):
        hot = expit(-(y - m / 2) / (1 + d / 2))
        cold = expit(-(y + m / 2) / (1 - d / 2))
        return y**power * (hot - cold)
    return sum(quad(integrand, a, b, epsabs=1e-14, epsrel=1e-10, limit=300)[0]
               for a, b in [(0, 10), (10, 60)])


def open_circuit(d):
    m = brentq(lambda z: reservoir_current(d, z, 0), -3 * d, 0, xtol=1e-14)
    return m / d, reservoir_current(d, m, 1) / d


small = 1e-3
direct_G = reservoir_current(0, small, 0) / small
direct_slope, direct_K = open_circuit(small)
direct_ratio = direct_K / direct_G / (pi**2 / 3)
short_ratio = reservoir_current(small, 0, 1) / small / direct_G / (pi**2 / 3)
# finite differences in d and m leave errors of order 1e-7 or less
assert abs(direct_ratio - ratio_formula) < 1e-5
assert abs(direct_slope + 2 * ln2) < 1e-5
assert abs(short_ratio - 1) < 1e-5


# Chemical potential displaced by eta = (mu - E0)/(kB T)
def detuned_ratio(eta):
    edges = [-eta, -eta + 5, -eta + 20, -eta + 70]
    return relative_lorenz(moments(open_channel, edges))


assert abs(detuned_ratio(20) - 1) < 1e-4
assert abs(detuned_ratio(-20) - 3 / pi**2) < 1e-4


# Parabolic barrier: transmission from the Schroedinger equation.
# Length unit sqrt(hbar/(mass*omega)), energy from the top in hbar*omega.
def barrier_transmission(energy, reach=15.0):
    k = np.sqrt(2 * energy + reach**2)
    dk = reach / k
    psi = 1 / np.sqrt(k) + 0j
    start = [psi, (1j * k - dk / (2 * k)) * psi]
    sol = solve_ivp(lambda x, u: [u[1], -(2 * energy + x * x) * u[0]],
                    (reach, -reach), start, method="DOP853",
                    rtol=1e-9, atol=1e-11)
    psi, slope = sol.y[:, -1]
    # on the left side k'(x) has the opposite sign
    incident = 0.5 * (psi + (slope - dk / (2 * k) * psi) / (1j * k))
    return 1 / (k * abs(incident) ** 2)


for energy in (-0.2, 0.0, 0.15):
    assert abs(barrier_transmission(energy) - expit(2 * pi * energy)) < 1e-3


def soft_moments(a):
    return moments(lambda x: expit(x / a), [-60, -10, -2, 0, 2, 10, 60])


weakly_soft = soft_moments(0.05)
assert abs(weakly_soft[1] - (ln2 - pi**2 * 0.05**2 / 24)) < 1e-5

# Worked example: constriction in an InSb quantum well
T = 20.0
mass_ratio = 0.02
mass = mass_ratio * const.m_e
width, thickness, half_length = 50e-9, 20e-9, 200e-9
barrier = 20 * meV
mobility = 20.0          # m^2/(V s)
sound = 2300.0           # m/s
kT = kB * T
G = 2 * e**2 / h * step[0]
S = -kB / e * step[1] / step[0]
K = 2 * kB**2 * T / h * (step[2] - step[1] ** 2 / step[0])
K_short = 2 * kB**2 * T / h * step[2]
L = K / (G * T)
L_sommerfeld = pi**2 / 3 * (kB / e) ** 2
assert abs(L / L_sommerfeld - direct_ratio) < 1e-5

# Tunnelling and over-barrier reflection
hbar_omega = hbar * np.sqrt(2 * barrier / (mass * half_length**2))
softness = hbar_omega / (2 * pi * kT)
soft = soft_moments(softness)
assert abs(soft[0] - 0.5) < 1e-8 and abs(soft[2] - pi**2 / 6) < 1e-8
assert soft[1] < ln2 and relative_lorenz(soft) > ratio_formula

# Second subband of a hard-wall channel
spacing = 3 * (pi * hbar) ** 2 / (2 * mass * width**2)
gap = spacing / kT
second = moments(open_channel, [gap, gap + 10, gap + 60])
two_bands = [p + q for p, q in zip(step, second)]

# Backscattering where the barrier is within kB T of its top, with v*tau as
# the backscattering length. In one dimension a mobility time tau gives
# 2*v*tau, so this overstates the scattering in that region.
critical_length = 2 * half_length * np.sqrt(kT / barrier)
free_path = np.sqrt(2 * kT / mass) * mobility * mass / e
c = critical_length / free_path
scattered = moments(lambda x: np.sqrt(x) / (np.sqrt(x) + c), [0, 1, 10, 60])

# Finite temperature difference of 2 K, with the two chemical potentials
# placed symmetrically about the step. Holding one of them at the step
# instead changes K by several per cent.
finite_slope, finite_K = open_circuit(2.0 / T)
finite_change = finite_K / direct_K - 1

# Ballistic Debye lattice heat through the channel cross-section.
# The linear phonon law counts transverse modes above about 5 meV, which
# InSb does not have, so at 20 K it overestimates the ballistic lattice heat.
debye = integrate(lambda x: x**4 / (4 * np.sinh(x / 2) ** 2), [1e-6, 10, 80])
lattice_area = (3 * kB**4 * T**3 * debye
                / (8 * pi**2 * hbar**3 * sound**2))
lattice_closed = pi**2 * kB**4 * T**3 / (10 * hbar**3 * sound**2)
assert abs(lattice_area / lattice_closed - 1) < 1e-7
K_lattice = lattice_area * width * thickness

print(f"Moments M0, M1, M2: {step[0]:.6f}, {step[1]:.6f}, {step[2]:.6f}")
print(f"Mean of x: {step[1]/step[0]:.6f}")
print(f"Variance of x: {ratio_formula*pi**2/3:.6f}")
print(f"Lorenz ratio / Sommerfeld, formula: {ratio_formula:.6f}")
print(f"Same, from two-reservoir currents: {direct_ratio:.6f}")
print(f"Same, with zero voltage instead: {short_ratio:.6f}")
print(f"Limit far below the step, 3/pi^2: {3/pi**2:.4f}")
for eta in (-5, -1, 1, 5):
    print(f"Ratio at (mu-E0)/(kB T) = {eta:+d}: {detuned_ratio(eta):.4f}")
print(f"Temperature: {T:.1f} K")
print(f"Thermal energy kB T: {kT/meV:.4f} meV")
print(f"Effective mass: {mass_ratio:.3f} electron masses")
print(f"Channel width: {width*1e9:.0f} nm")
print(f"Well thickness: {thickness*1e9:.0f} nm")
print(f"Barrier height: {barrier/meV:.0f} meV")
print(f"Barrier half-length: {half_length*1e9:.0f} nm")
print(f"Mobility: {mobility*1e4:.0f} cm2/Vs")
print(f"Sound speed: {sound/1e3:.1f} km/s")
print(f"Conductance G: {G*1e6:.3f} uS")
print(f"Seebeck coefficient S: {S*1e6:.2f} uV/K")
print(f"Open-circuit heat conductance K: {K*1e12:.3f} pW/K")
print(f"Zero-voltage heat conductance: {K_short*1e12:.3f} pW/K")
print(f"Lorenz ratio L: {L*1e8:.4f}e-8 W Ohm/K2")
print(f"Sommerfeld value: {L_sommerfeld*1e8:.4f}e-8 W Ohm/K2")
print(f"Voltage size for 1 K difference: {abs(S)*1e6:.2f} uV")
print(f"Electronic heat flow for 1 K difference: {K*1e12:.3f} pW")
print(f"Barrier quantum hbar*omega: {hbar_omega/meV:.3f} meV")
print(f"Step softness a: {softness:.4f}")
print(f"M1 with soft step: {soft[1]:.5f}")
print(f"Ratio with soft step: {relative_lorenz(soft):.4f}")
print(f"Subband spacing: {spacing/meV:.2f} meV = {gap:.2f} kB T")
print(f"Ratio with second subband: {relative_lorenz(two_bands):.4f}")
print(f"Critical backscattering length: {critical_length*1e9:.1f} nm")
print(f"Mean free path at energy kB T: {free_path*1e9:.1f} nm")
print(f"Ratio with backscattering length v*tau: {relative_lorenz(scattered):.4f}")
print(f"Change of K for 2 K difference, mean mu at step: {100*finite_change:.3f} %")
print(f"Linear-law lattice heat conductance: {K_lattice*1e9:.2f} nW/K")
print(f"Linear-law lattice / electronic heat conductance: {K_lattice/K:.0f}")
print("verified")
```

Running it gives:

```
Moments M0, M1, M2: 0.500000, 0.693147, 1.644934
Mean of x: 1.386294
Variance of x: 1.368056
Lorenz ratio / Sommerfeld, formula: 0.415839
Same, from two-reservoir currents: 0.415839
Same, with zero voltage instead: 1.000000
Limit far below the step, 3/pi^2: 0.3040
Ratio at (mu-E0)/(kB T) = -5: 0.3050
Ratio at (mu-E0)/(kB T) = -1: 0.3531
Ratio at (mu-E0)/(kB T) = +1: 0.5212
Ratio at (mu-E0)/(kB T) = +5: 0.9304
Temperature: 20.0 K
Thermal energy kB T: 1.7235 meV
Effective mass: 0.020 electron masses
Channel width: 50 nm
Well thickness: 20 nm
Barrier height: 20 meV
Barrier half-length: 200 nm
Mobility: 200000 cm2/Vs
Sound speed: 2.3 km/s
Conductance G: 38.740 uS
Seebeck coefficient S: -119.46 uV/K
Open-circuit heat conductance K: 7.871 pW/K
Zero-voltage heat conductance: 18.929 pW/K
Lorenz ratio L: 1.0159e-8 W Ohm/K2
Sommerfeld value: 2.4430e-8 W Ohm/K2
Voltage size for 1 K difference: 119.46 uV
Electronic heat flow for 1 K difference: 7.871 pW
Barrier quantum hbar*omega: 1.952 meV
Step softness a: 0.1803
M1 with soft step: 0.68046
Ratio with soft step: 0.4370
Subband spacing: 22.56 meV = 13.09 kB T
Ratio with second subband: 0.4160
Critical backscattering length: 117.4 nm
Mean free path at energy kB T: 396.0 nm
Ratio with backscattering length v*tau: 0.4335
Change of K for 2 K difference, mean mu at step: 0.081 %
Linear-law lattice heat conductance: 46.24 nW/K
Linear-law lattice / electronic heat conductance: 5875
verified
```
